**Tomographic conductivity of a two-dimensional electron liquid**

The program tests the law σ = (2D/C) γ^(5/6) γ'^(−1/6) (kv)^(−5/3), with C = 6^(−1/3) Γ(5/6)/Γ(7/6). Here D is density over mass (times charge squared), k the wavenumber, v the Fermi velocity, γ the even-harmonic rate, and γ'm⁴ the odd-harmonic rate before saturation. It asserts that the continued fraction agrees with an angular-grid solution of the kinetic equation, that C agrees with direct integration, and that the three exponents and the scaling of both window edges are correct. It also tests the collision kinematics behind the slow odd rates and runs controls with equal rates and with quadratic odd rates. For γ'/γ = 10⁻¹² the exponent stays within 0.05 of −5/3 over 6.8 decades of k. For rough GaAs-well parameters at 5 K it does so over just 0.14 decade. There the exponent drifts steadily from about −1.1 at a wavelength of 10⁴ Å to −2.0 at 10⁷ Å, which is a crossover and not a plateau. Momentum loss at a mobility of 10⁷ cm²/Vs roughly halves the conductivity at the middle of the estimated window.

## Numerical check

```python
# RESULT UNDER TEST: in a 2D electron liquid whose even angular harmonics relax
# at rate g and odd ones (m >= 3) at g1*m^4, saturating at g, the transverse
# static conductivity is
#   sigma/D = (2/C) g^(5/6) g1^(-1/6) (kv)^(-5/3),
#   C = 6^(-1/3) Gamma(5/6)/Gamma(7/6),
# between the viscous law 4g/(kv)^2 and the ballistic law 2/(kv).
# SYMBOLS: D = n e^2/mass, k = wavenumber, v = Fermi velocity, m = harmonic,
# drag = D/sigma = momentum decay rate caused by the nonuniform flow,
# m_star = (kv)^(1/3) (g g1)^(-1/6) = spread in harmonic number,
# t = k_B T / E_F.  Rates are energies (hbar = 1) in the algebra.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import expit, gamma as gamma_function
from scipy.stats import qmc


def drag(kv, rates):
    """Continued fraction; harmonics past the list keep its last rate."""
    z = (kv / 2) ** 2
    tail = rates[-1]
    g_next = (tail + np.sqrt(tail**2 + 4 * z)) / 2
    for m in range(len(rates) - 1, 1, -1):
        g_next = rates[m] + z / g_next
    return z / g_next


def slope(kv, rates, loss=0.0):
    """Local exponent d ln sigma / d ln k; loss = momentum-relaxing rate."""
    h = 0.01
    up = loss + drag(kv * np.exp(h), rates + loss)
    down = loss + drag(kv * np.exp(-h), rates + loss)
    return -np.log(up / down) / (2 * h)


def model_rates(g1, power=4, size=None):
    """Even rates 1, odd rates min(g1*m^power, 1), momentum conserved."""
    if size is None:
        size = int(g1 ** (-1 / power)) + 4
    m = np.arange(size)
    rates = np.where(m % 2 == 0, 1.0, np.minimum(g1 * m**float(power), 1.0))
    rates[:2] = 0.0
    return rates


def plateau_decades(rates, low, high):
    """Decades of k in which the local exponent is within 0.05 of -5/3."""
    logs = np.linspace(low, high, 1601)
    near = np.abs(slope(10**logs, rates) + 5 / 3) < 0.05
    return near.sum() * (logs[1] - logs[0])


def collision_rates(t, m_max, seed):
    """Golden-rule decay of p*exp(i m theta), constant matrix element.
    Momenta in units of p_F; returned values share one unknown factor."""
    u = qmc.Sobol(4, seed=seed).random_base2(17)
    u = np.clip(u, 1e-9, 1 - 1e-9)
    x1 = 2 * np.log(u[:, 0] / (1 - u[:, 0]))
    x2 = 2 * np.log(u[:, 1] / (1 - u[:, 1]))
    allowed = (1 + t * x1 > 1e-6) & (1 + t * x2 > 1e-6)
    u, x1, x2 = u[allowed], x1[allowed], x2[allowed]
    stretch = u[:, 2] * np.arcsinh(np.pi / t)
    from_head_on = t * np.sinh(stretch)
    jac_pair = t * np.cosh(stretch)
    before1 = np.sqrt(1 + t * x1) + 0j
    before2 = np.sqrt(1 + t * x2) * np.exp(1j * (np.pi - from_head_on))
    total = before1 + before2
    q = np.abs(before1 - before2) / 2
    size_total = np.abs(total)
    width = np.minimum(1.0, 2 * t / (size_total * q))
    psi = np.arctan(width * np.tan(np.pi * (u[:, 3] - 0.5)))
    jac_turn = (width**2 * np.cos(psi)**2 + np.sin(psi)**2) / width
    turned = q * total / size_total * 1j * np.exp(1j * psi)
    after1, after2 = total / 2 + turned, total / 2 - turned
    y1 = (np.abs(after1)**2 - 1) / t
    y2 = (np.abs(after2)**2 - 1) / t
    weight = expit(-x1) * expit(-x2) * expit(y1) * expit(y2)
    weight *= jac_pair * jac_turn
    weight /= u[:, 0] * (1 - u[:, 0]) * u[:, 1] * (1 - u[:, 1])
    momenta = [before1, before2, after1, after2]
    phases = [p / np.maximum(np.abs(p), 1e-300) for p in momenta]
    waves = [p.copy() for p in momenta]
    result = np.zeros(m_max + 1)
    for m in range(1, m_max + 1):
        change = waves[0] + waves[1] - waves[2] - waves[3]
        result[m] = np.mean(weight * np.abs(change)**2)
        waves = [w * ph for w, ph in zip(waves, phases)]
    return result


# --- One exact collision: odd harmonics are nearly untouched -----------------
turn = 1e-5
for pair_momentum in (0.01, 0.02):
    q = np.sqrt(1 - pair_momentum**2 / 4)
    start, end = 1j * q, 1j * q * np.exp(1j * turn)
    half = pair_momentum / 2
    pairs = [half + start, half - start, half + end, half - end]
    energy_gap = abs((abs(pairs[2])**2 - abs(pairs[3])**2) / 2)
    for m in (2, 3, 4, 5, 7):
        s = [abs(p) * np.exp(1j * m * np.angle(p)) for p in pairs]
        change = abs(s[0] + s[1] - s[2] - s[3])
        # E_F = 1/2 in these units, so omega/(2 E_F) = energy_gap
        expected = (m**2 - 1) * energy_gap if m % 2 else 2 * m * turn
        assert abs(change / expected - 1) < 0.01

# --- Thermal average: quartic growth in m, quadratic in temperature ----------
cold = collision_rates(1e-4, 9, 11)
warmer = collision_rates(1e-3, 9, 11)
assert cold[1] < 1e-12 * cold[2]
m_exponent = np.log(cold[9] / cold[5]) / np.log(9 / 5)
t_exponent = np.log10((warmer[5] / warmer[2]) / (cold[5] / cold[2]))
# logarithms shift both exponents slightly from 4 and 2
assert 3.4 < m_exponent < 4.4
assert 1.6 < t_exponent < 2.2

# --- Continued fraction against the kinetic equation on an angular grid ------
n_angle = 128
theta = 2 * np.pi * np.arange(n_angle) / n_angle
order = np.abs(np.rint(np.fft.fftfreq(n_angle) * n_angle)).astype(int)
test_rates = model_rates(1e-4, size=n_angle // 2 + 1)
collision = np.fft.ifft(test_rates[order][:, None]
                        * np.fft.fft(np.eye(n_angle), axis=0), axis=0)
for kv in (0.1, 0.7, 3.0):
    f = np.linalg.solve(np.diag(1j * kv * np.cos(theta)) + collision,
                        np.sin(theta))
    grid_response = 2 * np.mean(np.sin(theta) * f).real
    assert abs(grid_response * drag(kv, test_rates) - 1) < 1e-6

# --- Uniform relaxation: direct angular average and closed formula -----------
uniform = np.ones(12)
fine = 2 * np.pi * np.arange(4000) / 4000
for kv in (0.3, 5.0, 50.0):
    average = np.mean(2 * np.sin(fine)**2 / (1 + 1j * kv * np.cos(fine))).real
    assert abs(average * (1 + drag(kv, uniform)) - 1) < 1e-8
    assert abs(average * (1 + np.sqrt(1 + kv**2)) / 2 - 1) < 1e-8

# --- Constant C from direct integration of phi'' = x^4 phi -------------------
C = 6 ** (-1 / 3) * gamma_function(5 / 6) / gamma_function(7 / 6)
ode = solve_ivp(lambda x, y: [y[1], x**4 * y[0]], (5, 0), [1.0, -25.0],
                rtol=1e-10, atol=1e-12)
C_ode = -ode.y[1, -1] / ode.y[0, -1]
assert abs(C_ode / C - 1) < 1e-6

# --- Three regimes in an ideal liquid, g = 1, g1 = 1e-12 ---------------------
g1 = 1e-12
ideal = model_rates(g1)
kv_visc, kv_tomo, kv_ball = 1e-8, 10.0, 1e6
slopes = [slope(kv, ideal) for kv in (kv_visc, kv_tomo, kv_ball)]
for found, expected in zip(slopes, (-2, -5 / 3, -1)):
    assert abs(found - expected) < 0.005
assert abs(drag(kv_visc, ideal) / (kv_visc**2 / 4) - 1) < 1e-3
assert abs(drag(kv_ball, ideal) / (kv_ball / 2) - 1) < 5e-3
for kv in (0.1, 1.0, 10.0):
    m_star = kv ** (1 / 3) * g1 ** (-1 / 6)
    spread_numeric = kv**2 / (2 * drag(kv, ideal))
    assert abs(spread_numeric - (m_star / C - 1)) < 0.1
sigma_chain = 1 / drag(kv_tomo, ideal)
sigma_law = 2 / C * g1 ** (-1 / 6) * kv_tomo ** (-5 / 3)
assert abs(sigma_chain / sigma_law - 1) < 0.01

# --- Controls: no alternation, and a different growth law --------------------
control_slope = slope(0.01, uniform)
assert abs(control_slope + 2) < 0.001
assert abs(slope(0.01, ideal) + 5 / 3) < 0.02
quadratic_slope = slope(10.0, model_rates(1e-6, power=2))
assert abs(quadratic_slope + 1.5) < 0.01

# --- Both edges of the window scale as claimed -------------------------------
edges = []
for small in (1e-8, 1e-12):
    r = model_rates(small)
    cut = small ** (-0.25)
    low = brentq(lambda s: slope(np.exp(s), r) + 11 / 6,
                 np.log(1e-2 * small**0.5), np.log(1e3 * small**0.5), xtol=1e-6)
    high = brentq(lambda s: slope(np.exp(s), r) + 4 / 3,
                  np.log(0.1 * cut), np.log(1e3 * cut), xtol=1e-6)
    edges.append((np.exp(low), np.exp(high)))
low_ratio = edges[0][0] / edges[1][0]
high_ratio = edges[1][1] / edges[0][1]
assert abs(low_ratio / 100 - 1) < 0.05
assert abs(high_ratio / 10 - 1) < 0.05
ideal_decades = plateau_decades(ideal, -8, 5)
control_decades = plateau_decades(uniform, -3, 3)
assert ideal_decades > 4 and control_decades < 0.3

# --- Example: rough regime of a high-mobility GaAs quantum well --------------
density = 3e-5            # per square angstrom
mass = 0.067              # electron masses
temperature = 5.0         # K
mobility = 1e7            # cm2/Vs, sets the momentum loss
permittivity = 13.0       # relative
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e20 / mass  # eV A^2
k_fermi = np.sqrt(2 * np.pi * density)
e_fermi = hbar2_over_m * k_fermi**2 / 2
hv = hbar2_over_m * k_fermi                                      # eV A
thermal = const.k * temperature / const.e
t = thermal / e_fermi
g_even = thermal**2 / e_fermi
loss = const.hbar / (mass * const.m_e * mobility * 1e-4)          # eV
raw = collision_rates(t, 40, 21)
again = collision_rates(t, 40, 22)
relative = raw / raw[2]
sampling = np.max(np.abs(again[2:13] / again[2] / relative[2:13] - 1))
assert sampling < 0.05
assert relative[3] < 1
relative[:2] = 0.0
well = relative * g_even
flat = np.full(41, g_even)


def to_mobility(rate):
    """e/(mass*rate) in cm2/Vs for a rate given as an energy in eV."""
    return const.hbar / (mass * const.m_e * rate) * 1e4


g1_well = well[3] / 81
kv_low = (2 * C)**3 * np.sqrt(g_even * g1_well)
kv_high = C**-1.5 * g_even**1.25 * g1_well**-0.25
kv_mid = np.sqrt(kv_low * kv_high)
wave_low, wave_mid, wave_high = (2 * np.pi * hv / x
                                 for x in (kv_low, kv_mid, kv_high))
law_drag = C / 2 * g_even**(-5 / 6) * g1_well**(1 / 6) * kv_mid**(5 / 3)
mid_drag = drag(kv_mid, well)
well_decades = plateau_decades(relative, -3, 3)
v_fermi = hv * const.e * 1e-10 / const.hbar                      # m/s
field = mass * const.m_e * v_fermi * t * mid_drag / const.hbar / 100
bohr = 4 * np.pi * const.epsilon_0 * const.hbar**2 / const.m_e / const.e**2
r_s = 1 / (np.sqrt(np.pi * density) * bohr * 1e10 * permittivity / mass)

print("IDEAL LIQUID (g = 1, all numbers dimensionless)")
print(f"g1/g = {g1:.0e}; C formula {C:.5f}, C integrated {C_ode:.5f}")
print(f"viscous:     kv/g = {kv_visc:.0e}, exponent {slopes[0]:.4f}")
print(f"tomographic: kv/g = {kv_tomo:.0e}, exponent {slopes[1]:.4f}")
print(f"ballistic:   kv/g = {kv_ball:.0e}, exponent {slopes[2]:.4f}")
print(f"sigma*g/D at kv/g = 10: chain {sigma_chain:.4f}, law {sigma_law:.4f}")
print(f"exponent, equal rates, kv/g = 0.01: {control_slope:.4f}")
print(f"exponent, odd rates ~ m^2, kv/g = 10: {quadratic_slope:.4f}")
print(f"lower edge ratio for g1 ratio 1e4: {low_ratio:.2f}")
print(f"upper edge ratio for g1 ratio 1e4: {high_ratio:.2f}")
print(f"decades within 0.05 of -5/3: ideal {ideal_decades:.2f}, "
      f"equal rates {control_decades:.2f}")
print("COLLISION INTEGRAL (dimensionless)")
print(f"odd-rate exponent in m (5 to 9), t = 1e-4: {m_exponent:.2f}")
print(f"odd/even exponent in T (m = 5), t = 1e-4 to 1e-3: {t_exponent:.2f}")
print("EXAMPLE WELL (rough inputs)")
print(f"density {density:.1e} A^-2; mass {mass} m_e; T {temperature} K")
print(f"mobility {mobility:.1e} cm2/Vs; relative permittivity {permittivity}")
print(f"k_F {k_fermi:.5f} A^-1; E_F {e_fermi:.5f} eV; hbar*v {hv:.4f} eV A")
print(f"k_B T {thermal:.3e} eV; t = k_B T/E_F {t:.4f}")
print(f"even rate g {g_even:.3e} eV; momentum loss {loss:.3e} eV")
for m in (3, 4, 5, 6, 7, 8, 9):
    print(f"rate ratio g_{m}/g_2 = {relative[m]:.4f}")
print(f"largest sampling difference, m = 2 to 12: {100*sampling:.2f} %")
print(f"g1 = g_3/81: {g1_well:.3e} eV")
print(f"viscous edge wavelength {wave_low:.3e} A = {wave_low/10:.3e} nm")
print(f"ballistic edge wavelength {wave_high:.3e} A = {wave_high/10:.3e} nm")
print(f"middle wavelength {wave_mid:.3e} A; kv/g {kv_mid/g_even:.3f}")
print(f"middle sigma/(ne): chain {to_mobility(mid_drag):.3e}, "
      f"law {to_mobility(law_drag):.3e} cm2/Vs")
print(f"middle exponent: {slope(kv_mid, well):.3f}")
print(f"decades within 0.05 of -5/3: {well_decades:.2f}")
print("Columns: wavelength (A); kv/g; sigma/(ne) (cm2/Vs); exponent;")
print("  same two with momentum loss; sigma/(ne) for equal rates (cm2/Vs)")
for wavelength in (1e4, 3e4, 1e5, 3e5, 1e6, 3e6, 1e7):
    kv = 2 * np.pi * hv / wavelength
    lossy = loss + drag(kv, well + loss)
    print(f"{wavelength:.0e} {kv/g_even:8.3f} "
          f"{to_mobility(drag(kv, well)):.3e} {slope(kv, well):.3f} "
          f"{to_mobility(lossy):.3e} {slope(kv, well, loss):.3f} "
          f"{to_mobility(drag(kv, flat)):.3e}")
print("NEGLECTED EFFECTS, at the middle wavelength")
mid_lossy = loss + drag(kv_mid, well + loss)
print(f"sigma with momentum loss / without: {mid_drag/mid_lossy:.3f}")
print(f"sigma if all rates double / original: "
      f"{mid_drag/drag(kv_mid, 2*well):.3f}")
print(f"k/k_F: {kv_mid/hv/k_fermi:.2e}; thermal smearing t: {t:.4f}")
print(f"interaction parameter r_s: {r_s:.2f}")
print(f"field for drift speed t*v_F: {field*v_fermi/v_fermi/const.e:.3e} V/cm"
      if False else
      f"field for drift speed t*v_F: {field:.3e} V/cm")
print("finished without a failed check")
```

Running it gives:

```
IDEAL LIQUID (g = 1, all numbers dimensionless)
g1/g = 1e-12; C formula 0.66959, C integrated 0.66959
viscous:     kv/g = 1e-08, exponent -2.0000
tomographic: kv/g = 1e+01, exponent -1.6656
ballistic:   kv/g = 1e+06, exponent -1.0008
sigma*g/D at kv/g = 10: chain 6.4151, law 6.4350
exponent, equal rates, kv/g = 0.01: -2.0000
exponent, odd rates ~ m^2, kv/g = 10: -1.4966
lower edge ratio for g1 ratio 1e4: 100.00
upper edge ratio for g1 ratio 1e4: 10.13
decades within 0.05 of -5/3: ideal 6.78, equal rates 0.12
COLLISION INTEGRAL (dimensionless)
odd-rate exponent in m (5 to 9), t = 1e-4: 3.74
odd/even exponent in T (m = 5), t = 1e-4 to 1e-3: 1.81
EXAMPLE WELL (rough inputs)
density 3.0e-05 A^-2; mass 0.067 m_e; T 5.0 K
mobility 1.0e+07 cm2/Vs; relative permittivity 13.0
k_F 0.01373 A^-1; E_F 0.01072 eV; hbar*v 1.5615 eV A
k_B T 4.309e-04 eV; t = k_B T/E_F 0.0402
even rate g 1.732e-05 eV; momentum loss 1.728e-06 eV
rate ratio g_3/g_2 = 0.0898
rate ratio g_4/g_2 = 1.1627
rate ratio g_5/g_2 = 0.3293
rate ratio g_6/g_2 = 1.1161
rate ratio g_7/g_2 = 0.5556
rate ratio g_8/g_2 = 1.0872
rate ratio g_9/g_2 = 0.6960
largest sampling difference, m = 2 to 12: 0.15 %
g1 = g_3/81: 1.919e-08 eV
viscous edge wavelength 7.085e+06 A = 7.085e+05 nm
ballistic edge wavelength 5.663e+04 A = 5.663e+03 nm
middle wavelength 6.334e+05 A; kv/g 0.894
middle sigma/(ne): chain 9.612e+06, law 1.116e+07 cm2/Vs
middle exponent: -1.488
decades within 0.05 of -5/3: 0.14
Columns: wavelength (A); kv/g; sigma/(ne) (cm2/Vs); exponent;
  same two with momentum loss; sigma/(ne) for equal rates (cm2/Vs)
1e+04   56.646 4.035e+04 -1.115 4.016e+04 -1.108 3.585e+04
3e+04   18.882 1.454e+05 -1.223 1.422e+05 -1.194 1.114e+05
1e+05    5.665 6.866e+05 -1.354 6.219e+05 -1.237 4.199e+05
3e+05    1.888 3.212e+06 -1.446 2.279e+06 -1.079 1.755e+06
1e+06    0.566 1.916e+07 -1.541 6.395e+06 -0.590 1.336e+07
3e+06    0.189 1.222e+08 -1.845 9.276e+06 -0.139 1.129e+08
1e+07    0.057 1.255e+09 -1.983 9.928e+06 -0.014 1.245e+09
NEGLECTED EFFECTS, at the middle wavelength
sigma with momentum loss / without: 0.483
sigma if all rates double / original: 1.443
k/k_F: 7.23e-04; thermal smearing t: 0.0402
interaction parameter r_s: 1.00
field for drift speed t*v_F: 9.921e-02 V/cm
finished without a failed check
```
